# Remote oxygen scavenging: vacancy balance and rate in a gate stack

A gate stack consists of silicon, a thin silica layer, a high-permittivity oxide called the host, and a metal M that forms an oxide MO$_y$. The metal can thin the silica although the two never touch. Adding two reactions, vacancy creation in the host at the metal and vacancy filling at the silica, suggests that the host keeps no net vacancies. The problem is to find in what sense this is true, and what sets the rate.

The following assumptions hold throughout.

- At each interface the pure phases M and MO$_y$, or Si and SiO$_2$, coexist, so the oxygen chemical potential there is constant while both last.
- There is no other source or sink of oxygen, and there is enough metal.
- The host is uniform and free of electric field. Its vacancies interact only in that a site cannot be vacant twice.
- A vacancy V is counted together with the two electrons left by the oxygen atom. The electrons have the same electrochemical potential in metal and silicon.
- Transport through the growing MO$_y$, through the silica and through any silicon set free is not limiting. In a real stack it may be. The silica is then removed more slowly than found here, at a rate that depends on the thickness of the limiting layer.

Energies are in eV, lengths in nm and times in s, which suit thermally activated motion better than atomic units.

## (a) Add the two interface reactions. What is the net reaction, and what is its free energy?

**Solution.** With O$_h$ an oxygen atom on a host site, the reactions are

$$\mathrm{M}+y\,\mathrm{O}_h\to \mathrm{MO}_y+y\,\mathrm{V},\qquad \mathrm{SiO_2}+2\mathrm{V}\to\mathrm{Si}+2\,\mathrm{O}_h .$$

Take the first $\alpha$ times and the second once. The number of vacancies is unchanged if $\alpha y-2=0$, so $\alpha=2/y$. The host oxygens then cancel too, since each reaction exchanges O$_h$ for V one to one. The sum is

$$\mathrm{SiO_2}+\frac2y\,\mathrm{M}\to\mathrm{Si}+\frac2y\,\mathrm{MO}_y .$$

For the energies, define the oxygen potentials of the two interfaces,

$$\mu_M=\frac{G(\mathrm{MO}_y)-G(\mathrm{M})}{y},\qquad \mu_S=\frac{G(\mathrm{SiO_2})-G(\mathrm{Si})}{2}.$$

Let $g$ be the change in the host's own free energy when one oxygen is removed, without the entropy of placing the vacancy. Creating a vacancy then costs

$$E_M=g+\mu_M\ \text{ at the metal},\qquad E_S=g+\mu_S\ \text{ at the silica}.$$

The first reaction creates $y$ vacancies and costs $yE_M$. The second fills two and costs $-2E_S$. Hence

$$\Delta G=\frac2y\,yE_M-2E_S=-2(\mu_S-\mu_M)=-2A,\qquad A=\mu_S-\mu_M .$$

The host energy $g$ has cancelled. Scavenging is favourable if $A>0$, that is, if the metal binds oxygen more strongly than silicon does.

The assumption about electrons matters here. An oxygen that crosses the host as the ion O$^{2-}$ leaves two electrons in the metal and takes two from the silicon. If their electrochemical potentials differed, $2(\mu_e^M-\mu_e^S)$ would be added to the free energy per oxygen.

The addition is not yet a mechanism. The vacancy is created at one face of the host and filled at the other, so a third step, its migration, lies between. This step changes no chemical formula, but it has a free energy and a rate.

## (b) What vacancy fraction would each interface impose at equilibrium?

**Solution.** A host site in equilibrium with interface $X$ ($X=M$ or $S$) is either filled, with weight 1, or vacant, with weight $e^{-E_X/kT}$. Since the sites are independent, the vacant fraction is

$$\theta_X=\frac{e^{-E_X/kT}}{1+e^{-E_X/kT}}=\frac1{1+e^{E_X/kT}},\qquad \frac{\theta_X}{1-\theta_X}=e^{-E_X/kT}.$$

The ratio of the odds at the two interfaces is therefore

$$\frac{\theta_M/(1-\theta_M)}{\theta_S/(1-\theta_S)}=e^{(E_S-E_M)/kT}=e^{A/kT}.$$

The ratio is free of $g$, but each fraction depends on it.

The placing entropy also gives the free energy of migration. With $m$ vacancies on $N$ sites there are $\binom Nm$ arrangements. One more vacancy multiplies this number by $(N-m)/(m+1)$, which tends to $(1-\theta)/\theta$ for large $N$. The mixing part of the vacancy's chemical potential is thus

$$\lambda(\theta)=kT\ln\frac{\theta}{1-\theta},\qquad \lambda(\theta_X)=-E_X .$$

## (c) The host has $n$ planes. Find the steady flux of vacancies from metal to silica.

**Solution.** Number the planes from 1 at the metal to $n$ at the silica, and count everything per column, with one site on each plane. Let $\theta_i$ be the mean vacant fraction of plane $i$. Hops within a plane do not change it.

Let interface $X$ fill an adjacent vacancy at rate $w_X$. Detailed balance requires it to create one on a filled site at rate $w_Xe^{-E_X/kT}$. The net entry at the metal is

$$j_M=w_Me^{-E_M/kT}(1-\theta_1)-w_M\theta_1 .$$

Put $a_X=w_X(1+e^{-E_X/kT})$. By (b), $a_X\theta_X=w_Xe^{-E_X/kT}$, so

$$j_M=a_M(\theta_M-\theta_1),\qquad j_S=a_S(\theta_n-\theta_S),$$

where $j_S$, the net filling at the silica, follows in the same way with the opposite sign.

Between neighbouring planes a vacancy and an oxygen exchange places at rate $\Gamma$. Let $v_i$ be 1 if site $i$ is vacant and 0 if it is filled. The mean current is

$$j_i=\Gamma\langle v_i(1-v_{i+1})\rangle-\Gamma\langle v_{i+1}(1-v_i)\rangle=\Gamma(\theta_i-\theta_{i+1}).$$

The correlation $\langle v_iv_{i+1}\rangle$ cancels, so within this model the linear law also holds away from the dilute limit.

In the steady state all these currents equal one value $J$:

$$\theta_M-\theta_1=\frac J{a_M},\qquad \theta_i-\theta_{i+1}=\frac J\Gamma,\qquad \theta_n-\theta_S=\frac J{a_S}.$$

There are $n-1$ equations of the middle kind. Adding all of them removes the inner fractions:

$$J=\frac{\theta_M-\theta_S}{R},\qquad R=\frac1{a_M}+\frac{n-1}\Gamma+\frac1{a_S}.$$

Adding only those up to plane $i$ gives the profile

$$\theta_i=\theta_M-(\theta_M-\theta_S)h_i,\qquad h_i=\frac1R\left[\frac1{a_M}+\frac{i-1}\Gamma\right].$$

Since $\theta_X$ falls with rising $E_X$, $J$ has the sign of $A$. For $A<0$ oxygen flows the other way and silica grows, as long as MO$_y$ and Si are present. For $n\ge2$ and $\Gamma\to0$ the flux vanishes however large $A$ is.

## (d) How is the driving energy $A$ spent along the way?

**Solution.** Use $\lambda(\theta_i)$ as the local mixing potential, which assumes local equilibrium on each plane. The free energies released per vacancy are

$$\lambda(\theta_M)-\lambda(\theta_1),\qquad \lambda(\theta_1)-\lambda(\theta_n),\qquad \lambda(\theta_n)-\lambda(\theta_S)$$

at the metal, in the host and at the silica. The first, for instance, is minus the creation cost $E_M+\lambda(\theta_1)$, because $\lambda(\theta_M)=-E_M$. The sum is $\lambda(\theta_M)-\lambda(\theta_S)=E_S-E_M=A$. In the steady state the host does not change, so free energy is dissipated at the rate $JA$ per column.

## (e) In what sense are there no net vacancies?

**Solution.** Let $Q_M(t)$ be the mean net number of vacancies per column created at the metal since $t=0$, and $Q_S(t)$ the mean net number filled at the silica. These are also the oxygens gained by the metal and lost by the silica. With $\Delta\theta_i=\theta_i(t)-\theta_i(0)$, conservation gives

$$Q_M-Q_S=\sum_{i=1}^n\Delta\theta_i .$$

Creation and filling cancel when the stock in the host is the same at the start and at the end. This holds over any interval in the steady state, but not while the stock builds up. Even in the steady state the stock itself is not zero.

To find the two counts separately, weight the planes with $h_i$. Its definition gives

$$a_Mh_1=\Gamma(h_{i+1}-h_i)=a_S(1-h_n)=\frac1R .$$

The last equality uses $1/a_M+(n-1)/\Gamma=R-1/a_S$. Each plane gains what enters and loses what leaves: $\dot\theta_1=j_M-j_1$, $\dot\theta_i=j_{i-1}-j_i$ for the inner planes, and $\dot\theta_n=j_{n-1}-j_S$. Multiply by $h_i$, add, and collect the terms of each current:

$$\frac{d}{dt}\sum_ih_i\theta_i=h_1j_M+\sum_{i=1}^{n-1}(h_{i+1}-h_i)j_i+(1-h_n)j_S-j_S .$$

Inserting the currents from (c), the first three terms become

$$\frac1R\big[(\theta_M-\theta_1)+(\theta_1-\theta_n)+(\theta_n-\theta_S)\big]=\frac{\theta_M-\theta_S}R=J .$$

Thus $j_S=J-\frac{d}{dt}\sum_ih_i\theta_i$ at every instant. Integration, followed by the conservation law, gives

$$Q_S=Jt-\sum_ih_i\Delta\theta_i,\qquad Q_M=Jt+\sum_i(1-h_i)\Delta\theta_i .$$

If the vacant fraction has risen on every plane, the silica has lost less oxygen than $Jt$ and the metal has gained more.

## (f) By how much is the thinning of the silica delayed?

**Solution.** Before the metal is deposited, let the host be in equilibrium with the silica, $\theta_i(0)=\theta_S$. After the transient, the profile in (c) gives $\Delta\theta_i=(\theta_M-\theta_S)(1-h_i)$. With $\theta_M-\theta_S=JR$,

$$Q_S\to J(t-\tau),\qquad \tau=R\sum_{i=1}^nh_i(1-h_i).$$

*Thick host, fast interfaces.* Put $m=n-1$ and neglect $1/a_M$ and $1/a_S$. Then $R=m/\Gamma$, and $h$ takes the values $k/m$ with $k=0,\dots,m$. The sum is

$$\sum_{k=0}^m\left(\frac km-\frac{k^2}{m^2}\right)=\frac{m+1}2-\frac{(m+1)(2m+1)}{6m}=\frac{m^2-1}{6m},$$

so $\tau=(m^2-1)/(6\Gamma)$. For plane spacing $d$, the concentration per column length is $\theta/d$ and the current is $-\Gamma d\,\partial\theta/\partial x$. The diffusion coefficient is therefore $D=\Gamma d^2$. With $L=md$, the delay tends to $L^2/(6D)$.

*Slow silica interface.* If $1/a_S$ dominates $R$, all $h_i$ are small and $1-h_i\to1$. Then

$$\tau\to\sum_iRh_i=\frac n{a_M}+\frac{n(n-1)}{2\Gamma}.$$

For a thick host with a fast metal interface this is $L^2/(2D)$, three times the previous value. The host now fills almost to $\theta_M$ before the steady flux is reached.

## (g) What happens when the silica is used up?

**Solution.** Let the silica hold $q$ oxygens per column, and let it thin uniformly, with its oxygen shared among the columns. For a film only a few oxygens thick this matters. If each column drew only on the silica beneath it, fluctuations would leave patches after the time found below, about 18% of the silica for the $q=5$ of (h). The deviations from the steady profile obey linear equations with constant coefficients and decay exponentially. If the silica lasts much longer than this decay, $q=J(t^*-\tau)$, and the exhaustion time is

$$t^*=\frac qJ+\tau .$$

Afterwards no vacancy can be filled at the silicon side. Silicon does not take oxygen back on balance either, because $\theta_n>\theta_S$. The metal continues to create vacancies until $j_M=0$ and all currents vanish, which requires $\theta_i=\theta_M$ on every plane. In total the metal has gained

$$q+n(\theta_M-\theta_S)$$

oxygens per column. The final host is thus not free of vacancies. It holds those in equilibrium with the metal, more than during the steady state.

## (h) Evaluate a model stack at 1000 K.

Take $E_M=0.6$ eV, $E_S=0.9$ eV and $n=10$ planes, with $d=0.25$ nm and 10 oxygen sites per nm$^2$ in each plane. All rates have the form $10^{13}\,\mathrm{s^{-1}}\,e^{-B/kT}$, with $B=2.0$ eV for hopping and for filling at the metal, and $B=2.2$ eV for filling at the silica. The silica is 1 nm thick and holds 50 oxygens per nm$^3$. These are round model parameters, not data for a particular host or metal.

**Solution.** The driving energy is $A=0.9-0.6=0.3$ eV (0.0110 hartree) per oxygen, or 0.6 eV per SiO$_2$. With $kT=0.08617$ eV, the formulas in (b) and (c) give

$$\theta_M=9.46\times10^{-4},\quad \theta_S=2.91\times10^{-5},\quad \Gamma=833\ \mathrm{s^{-1}},\quad a_M=833\ \mathrm{s^{-1}},\quad a_S=81.8\ \mathrm{s^{-1}}.$$

The resistances of metal interface, host and silica interface add to

$$R=(1.20+10.81+12.23)\ \mathrm{ms}=24.24\ \mathrm{ms},$$

and the flux per column is

$$J=\frac{9.456\times10^{-4}-0.291\times10^{-4}}{0.02424\ \mathrm s}=0.0378\ \mathrm{s^{-1}}.$$

Ten columns per nm$^2$ carry 0.378 oxygens per nm$^2$ and second. Division by 50 nm$^{-3}$ gives a silica loss of 0.0076 nm/s.

The end planes have $\theta_1=\theta_M-J/a_M=9.00\times10^{-4}$ and $\theta_{10}=\theta_S+J/a_S=4.92\times10^{-4}$. By (d), $A$ is divided into 0.004 eV at the metal, 0.052 eV in the host and 0.244 eV at the silica. The silica interface has half the resistance but takes about 81% of $A$. Resistance measures differences of $\theta$, whereas the free energy measures ratios, and $\theta_{10}/\theta_S$ is about 17.

The stock per column rises from $2.9\times10^{-4}$ to $7.0\times10^{-3}$ vacancies in the steady state and ends at $n\theta_M=9.5\times10^{-3}$. The sum in (f) is 1.78, so $\tau=1.78\times24.24$ ms $=0.043$ s.

A column has $q=1\times50/10=5$ silica oxygens. Then $t^*=5/0.0378+0.04\approx132$ s. The host diffusion time $(n-1)^2/\Gamma\approx0.1$ s is far shorter, as (g) requires. The metal finally gains $5+10\,(9.165\times10^{-4})=5.009$ oxygens per column. The host has supplied 0.009 of these, about 0.2% of the total. Neglecting the host in the oxygen balance is thus a good approximation here, although its vacancies carry the whole flux.

These numbers hold for neutral vacancies. If the vacancies are doubly charged, the field-free assumption fails at these densities. With permittivities of 20 for the host and 3.9 for the silica, the profile above would give a vacancy an electrostatic energy of about 0.2 eV, more than $2kT$. Including this space charge self-consistently lowers the flux to about 0.015 s$^{-1}$, and a built-in potential of 0.3 V opposing the vacancies lowers it to about 0.004 s$^{-1}$.

## (i) Replace the host by one with $g$ higher by 0.3 eV, at the same barriers for hopping and filling. What changes?

**Solution.** Both creation energies rise, to 0.9 and 1.2 eV, and $A$ remains 0.3 eV. For small fractions $\theta_X\approx e^{-(g+\mu_X)/kT}$ and $a_X\approx w_X$, so $R$ hardly changes and

$$J\approx\frac{e^{-g/kT}}R\left(e^{-\mu_M/kT}-e^{-\mu_S/kT}\right).$$

The flux should fall by $e^{0.3/0.08617}=32.5$. The full formula gives $J=0.00116$ s$^{-1}$, a factor that agrees with this estimate to 0.1%, the size of the neglected $\theta_M$. Removing the same silica now takes $5/0.00116\approx4300$ s, more than an hour instead of about two minutes.

The vacancy energy of the host therefore drops out of the question whether the metal can reduce the silica, but at fixed barriers for hopping and filling it does not drop out of the question how fast. If instead the barriers for creation were held fixed, $w_X$ would rise as $e^{g/kT}$ while $\theta_X$ falls as $e^{-g/kT}$. An interface-limited flux would then not depend on $g$, and in this example the slowdown would be about 15. In a real change of host the barriers would change as well, and they enter $R$ exponentially.
